**Pseudo-Jahn-Teller threshold of a two-electron p-d unit**

For two opposite-spin electrons, the symmetric structure is unstable when \(4\lambda^2/\Delta>K_0\). Here \(\Delta\) is the full p-d gap, \(\lambda\) the coupling per electron and unit displacement, and \(K_0\) the stiffness without p-d mixing. The program diagonalizes a second-quantized Hamiltonian and asserts the curvature for four occupations, the \(\sqrt2\lambda\) matrix element and the quartic coefficient. It also asserts the threshold by numerical minimization for three pairs of gap and stiffness, below, at and above the critical ratio, and the closed formulas for the displaced minimum. With density repulsion, it asserts that the singlet excitation energy takes the place of the gap in the curvature. For a gap of 6 eV, a coupling of 58 eV/nm and a bare stiffness of 2000 eV/nm², the output shows a curvature of −243 eV/nm², a displacement of 0.026 nm and a depth of 39 meV. With the decay lengths chosen here, exponential repulsion alone lowers the depth to 19 meV, and exponential repulsion and hopping together raise it to 71 meV; both leave the curvature at \(Q=0\) unchanged. These are two examples, not bounds on the depth. The output also gives a tunnelling splitting of 0.4 meV for one oxygen ion and compares the well depth with the thermal energy at 300 K.

## Numerical verification

```python
"""Pseudo-Jahn-Teller instability of a two-electron p-d unit.

Result under test: with E(Q) = K0 Q^2/2 + electronic ground energy,
the undisplaced structure is unstable exactly when 4 lambda^2/gap > K0.
gap    : d level minus p level (eV)
lambda : p-d coupling per electron and displacement (eV/nm)
K0     : stiffness with electrons frozen in the Q=0 state (eV/nm^2)
Q      : odd oxygen displacement (nm)
The electronic energy is obtained by diagonalizing a second-quantized
Hamiltonian; the closed formulas are compared with it.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

GAP, LAM, K0 = 6.0, 58.0, 2000.0

# Fermion operators; spin orbitals are p-up, p-down, d-up, d-down.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])


def annihilator(position):
    result = np.eye(1)
    for site in range(4):
        factor = sign if site < position else (
            lower if site == position else np.eye(2))
        result = np.kron(result, factor)
    return result


c = [annihilator(i) for i in range(4)]
num = [a.T @ a for a in c]
N_P, N_D = num[0] + num[1], num[2] + num[3]
MIX = sum(c[i].T @ c[i + 2] + c[i + 2].T @ c[i] for i in (0, 1))
PAIR_P, PAIR_D, PAIR_PD = num[0] @ num[1], num[2] @ num[3], N_P @ N_D
N_UP, N_DOWN = np.diag(num[0] + num[2]), np.diag(num[1] + num[3])


def electron_energy(coupling, gap=GAP, spins=(1, 1), rep=(0.0, 0.0, 0.0)):
    """Lowest energy for given (up, down) electron numbers; rep=(Up,Ud,V)."""
    h = gap / 2 * (N_D - N_P) + coupling * MIX
    h = h + rep[0] * PAIR_P + rep[1] * PAIR_D + rep[2] * PAIR_PD
    keep = np.where((np.round(N_UP) == spins[0])
                    & (np.round(N_DOWN) == spins[1]))[0]
    return np.linalg.eigvalsh(h[np.ix_(keep, keep)])[0]


def curvature(energy, q=0.0, step=2e-4):
    return (energy(q + step) - 2 * energy(q) + energy(q - step)) / step**2


def deepest(energy, q_max=0.08, points=801):
    """Global minimum on 0..q_max: displacement and depth below Q=0."""
    grid = np.linspace(0, q_max, points)
    values = np.array([energy(q) for q in grid])
    k = int(np.argmin(values))
    assert k < points - 1
    if k == 0:
        return 0.0, 0.0
    best = minimize_scalar(energy, bounds=(grid[k - 1], grid[k + 1]),
                           method="bounded", options={"xatol": 1e-10})
    return best.x, values[0] - best.fun


def total(q):
    return K0 * q**2 / 2 + electron_energy(LAM * q)


# Curvature for different occupations: singlet, one, three, triplet.
soft = {}
for name, spins, factor in (("two, singlet", (1, 1), 4),
                            ("one", (1, 0), 2),
                            ("three", (2, 1), 2),
                            ("two, triplet", (2, 0), 0)):
    soft[name] = -curvature(lambda q: electron_energy(LAM * q, spins=spins))
    assert abs(soft[name] - factor * LAM**2 / GAP) < 0.05
k_total = curvature(total)
assert abs(k_total - (K0 - 4 * LAM**2 / GAP)) < 0.05

# Two-electron matrix element from the filled p pair.
vacuum = np.zeros(16)
vacuum[0] = 1.0
filled_p = c[0].T @ c[1].T @ vacuum
excited = LAM * MIX @ filled_p
pair_element = np.linalg.norm(excited)
assert abs(filled_p @ excited) < 1e-12
assert abs(pair_element - np.sqrt(2) * LAM) < 1e-10

# Quartic coefficient: the next order contributes below one percent here.
q_small = 0.005
quartic = (total(q_small) - total(0.0)
           - (K0 - 4 * LAM**2 / GAP) * q_small**2 / 2) / q_small**4
quartic_formula = 2 * LAM**4 / GAP**3
assert abs(quartic / quartic_formula - 1) < 0.01

# Threshold: global minimization on both sides for several parameter sets.
for gap, stiff in ((3.0, 1000.0), (6.0, 2000.0), (9.0, 3000.0)):
    for ratio in (0.8, 0.99, 1.0, 1.01, 1.2):
        lam = np.sqrt(ratio * stiff * gap) / 2
        q_min, _ = deepest(lambda q: stiff * q**2 / 2
                           + electron_energy(lam * q, gap), points=401)
        assert (q_min > 1e-3) == (ratio > 1)

# Properties of the displaced minimum.
f = 4 * LAM**2 / (GAP * K0)
q0, depth = deepest(total)
k_well = curvature(total, q0)
level, vectors = np.linalg.eigh([[-GAP / 2, LAM * q0],
                                 [LAM * q0, GAP / 2]])
gap_min = level[1] - level[0]
d_weight = vectors[1, 0]**2
assert abs(q0 / (GAP * np.sqrt(f**2 - 1) / (2 * LAM)) - 1) < 1e-5
assert abs(depth / (GAP * (f - 1)**2 / (2 * f)) - 1) < 1e-7
assert abs(k_well / (K0 * (1 - 1 / f**2)) - 1) < 1e-3
assert abs(gap_min - f * GAP) < 1e-4
assert abs(d_weight - (1 - 1 / f) / 2) < 1e-5
elastic = K0 * q0**2 / 2
gain = electron_energy(0.0) - electron_energy(LAM * q0)

# Electron repulsion with the singlet excitation energy held at GAP.
REP = (5.0, 3.0, 3.0)
gap_orbital = GAP + REP[0] - REP[2]


def total_rep(q):
    return K0 * q**2 / 2 + electron_energy(LAM * q, gap_orbital, rep=REP)


k_rep = curvature(total_rep)
assert abs(k_rep - (K0 - 4 * LAM**2 / GAP)) < 0.05
k_other_dd = curvature(lambda q: K0 * q**2 / 2 + electron_energy(
    LAM * q, gap_orbital, rep=(REP[0], REP[1] + 4.0, REP[2])))
assert abs(k_other_dd - k_rep) < 0.05
q_rep, depth_rep = deepest(total_rep)
f_wrong = 4 * LAM**2 / (gap_orbital * K0)

# Uniform spread of p-d gaps, as a stand-in for band width.
GAP_LOW, GAP_HIGH = 4.0, 8.0
nodes, weights = np.polynomial.legendre.leggauss(24)
gaps = (GAP_LOW + GAP_HIGH) / 2 + (GAP_HIGH - GAP_LOW) / 2 * nodes


def total_spread(q):
    return K0 * q**2 / 2 - weights @ np.sqrt(gaps**2 + 4 * (LAM * q)**2) / 2


f_spread = 1 - curvature(total_spread) / K0
inverse_gap = np.log(GAP_HIGH / GAP_LOW) / (GAP_HIGH - GAP_LOW)
assert abs(f_spread - 4 * LAM**2 * inverse_gap / K0) < 1e-4
q_spread, depth_spread = deepest(total_spread)

# Exponential bare repulsion and exponential hopping, same K0 and lambda.
R_REP, R_HOP = 0.03, 0.05


def total_stiffer(q):
    return (K0 * R_REP**2 * (np.cosh(q / R_REP) - 1)
            + electron_energy(LAM * q))


def total_both(q):
    return (K0 * R_REP**2 * (np.cosh(q / R_REP) - 1)
            + electron_energy(LAM * R_HOP * np.sinh(q / R_HOP)))


for energy in (total_stiffer, total_both):
    assert abs(curvature(energy) - k_total) < 0.1
q_stiffer, depth_stiffer = deepest(total_stiffer)
q_both, depth_both = deepest(total_both)

# Quantum motion of one oxygen ion in the double well.
MASS_U = 15.999
mass = MASS_U * const.atomic_mass
kinetic = const.hbar**2 / (2 * mass) / const.e * 1e18  # eV nm^2


def well_levels(points):
    x = np.linspace(-0.09, 0.09, points)
    h = x[1] - x[0]
    v = K0 * x**2 / 2 - np.sqrt(GAP**2 + 4 * (LAM * x)**2)
    v = v + GAP + depth
    return eigh_tridiagonal(v + 2 * kinetic / h**2,
                            np.full(points - 1, -kinetic / h**2),
                            select="i", select_range=(0, 1))[0]


coarse, fine = well_levels(1001), well_levels(2001)
splitting = fine[1] - fine[0]
assert abs((coarse[1] - coarse[0]) / splitting - 1) < 0.01
phonon = const.hbar * np.sqrt(k_well * const.e * 1e18 / mass) / const.e

# Temperature and field.
TEMP, FIELD, CHARGE = 300.0, 2.0, 2.0
kt = const.k * TEMP / const.e
barrier_factor = np.exp(-depth / kt)
excited_weight = 4 * np.exp(-GAP / kt)
field_energy = CHARGE * FIELD * 0.1 * q0  # 1 MV/cm is 0.1 V/nm


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("p-d gap", GAP, "eV", ".2f")
show("coupling lambda", LAM, "eV/nm", ".1f")
show("bare stiffness K0", K0, "eV/nm^2", ".1f")
for name, value in soft.items():
    show(f"softening, electrons: {name}", abs(value), "eV/nm^2", ".1f")
show("two-electron matrix element", pair_element, "eV/nm", ".2f")
show("total curvature at Q=0", k_total, "eV/nm^2", ".1f")
show("instability ratio f", f)
show("critical gap 4 lambda^2/K0", 4 * LAM**2 / K0, "eV", ".3f")
show("critical coupling", np.sqrt(K0 * GAP) / 2, "eV/nm", ".2f")
show("quartic coefficient, formula", quartic_formula, "eV/nm^4", ".4g")
show("displacement Q0", q0, "nm", ".5f")
show("elastic cost at Q0", elastic * 1e3, "meV", ".1f")
show("electronic gain at Q0", gain * 1e3, "meV", ".1f")
show("well depth", depth * 1e3, "meV", ".2f")
show("stiffness in the well", k_well, "eV/nm^2", ".1f")
show("p-d gap at Q0", gap_min, "eV", ".3f")
show("d weight per electron at Q0", d_weight)
show("repulsion U_p", REP[0], "eV", ".1f")
show("repulsion U_d", REP[1], "eV", ".1f")
show("repulsion V", REP[2], "eV", ".1f")
show("orbital gap with repulsion", gap_orbital, "eV", ".1f")
show("curvature with repulsion", k_rep, "eV/nm^2", ".1f")
show("ratio if orbital gap were used", f_wrong)
show("displacement with repulsion", q_rep, "nm", ".5f")
show("depth with repulsion", depth_rep * 1e3, "meV", ".2f")
show("gap spread, lower end", GAP_LOW, "eV", ".1f")
show("gap spread, upper end", GAP_HIGH, "eV", ".1f")
show("ratio f with gap spread", f_spread)
show("displacement with gap spread", q_spread, "nm", ".5f")
show("depth with gap spread", depth_spread * 1e3, "meV", ".2f")
show("bare repulsion decay length", R_REP, "nm", ".3f")
show("hopping decay length", R_HOP, "nm", ".3f")
show("displacement, exp. repulsion", q_stiffer, "nm", ".5f")
show("depth, exp. repulsion", depth_stiffer * 1e3, "meV", ".2f")
show("displacement, exp. repulsion + hopping", q_both, "nm", ".5f")
show("depth, exp. repulsion + hopping", depth_both * 1e3, "meV", ".2f")
show("oxygen mass", MASS_U, "u", ".3f")
show("harmonic quantum in the well", phonon * 1e3, "meV", ".2f")
show("lowest level above well bottom", fine[0] * 1e3, "meV", ".2f")
show("second level above well bottom", fine[1] * 1e3, "meV", ".2f")
show("tunnelling splitting", splitting * 1e3, "meV", ".3f")
show("temperature", TEMP, "K", ".0f")
show("thermal energy kT", kt * 1e3, "meV", ".2f")
show("Boltzmann factor of barrier top", barrier_factor, "", ".3f")
show("electronic excitation weight", excited_weight, "", ".1e")
show("applied field", FIELD, "MV/cm", ".1f")
show("formal oxygen charge magnitude", CHARGE, "e", ".1f")
show("field energy over Q0", field_energy * 1e3, "meV", ".2f")
print("verified")
```

Output:

```
p-d gap: 6.00 eV
coupling lambda: 58.0 eV/nm
bare stiffness K0: 2000.0 eV/nm^2
softening, electrons: two, singlet: 2242.7 eV/nm^2
softening, electrons: one: 1121.3 eV/nm^2
softening, electrons: three: 1121.3 eV/nm^2
softening, electrons: two, triplet: 0.0 eV/nm^2
two-electron matrix element: 82.02 eV/nm
total curvature at Q=0: -242.7 eV/nm^2
instability ratio f: 1.1213
critical gap 4 lambda^2/K0: 6.728 eV
critical coupling: 54.77 eV/nm
quartic coefficient, formula: 1.048e+05 eV/nm^4
displacement Q0: 0.02624 nm
elastic cost at Q0: 688.6 meV
electronic gain at Q0: 728.0 meV
well depth: 39.39 meV
stiffness in the well: 409.4 eV/nm^2
p-d gap at Q0: 6.728 eV
d weight per electron at Q0: 0.0541
repulsion U_p: 5.0 eV
repulsion U_d: 3.0 eV
repulsion V: 3.0 eV
orbital gap with repulsion: 8.0 eV
curvature with repulsion: -242.7 eV/nm^2
ratio if orbital gap were used: 0.8410
displacement with repulsion: 0.02474 nm
depth with repulsion: 34.83 meV
gap spread, lower end: 4.0 eV
gap spread, upper end: 8.0 eV
ratio f with gap spread: 1.1659
displacement with gap spread: 0.02854 nm
depth with gap spread: 61.78 meV
bare repulsion decay length: 0.030 nm
hopping decay length: 0.050 nm
displacement, exp. repulsion: 0.01784 nm
depth, exp. repulsion: 19.10 meV
displacement, exp. repulsion + hopping: 0.03347 nm
depth, exp. repulsion + hopping: 70.57 meV
oxygen mass: 15.999 u
harmonic quantum in the well: 32.71 meV
lowest level above well bottom: 15.16 meV
second level above well bottom: 15.57 meV
tunnelling splitting: 0.404 meV
temperature: 300 K
thermal energy kT: 25.85 meV
Boltzmann factor of barrier top: 0.218
electronic excitation weight: 6.4e-101
applied field: 2.0 MV/cm
formal oxygen charge magnitude: 2.0 e
field energy over Q0: 10.50 meV
verified
```
